\section*{Dipole correction for asymmetric periodic slabs}

A slab whose two faces differ can carry a dipole normal to its plane. Forcing the potential to be periodic along the normal then adds an electric field that the isolated slab does not have. This tutorial derives that field, the potential that removes it, and the matching energy term, and applies them to a platinum contact layer with a water bilayer on one face.

\section*{Premises and conventions}

SI units are used, and $e>0$ is the elementary charge. The $z$ axis is the slab normal, pointing from the bottom face to the top face. The cell has area $A$ and occupies $0<z<c$. The following is assumed.

\begin{enumerate}
\item The cell is neutral, and no external field acts on the isolated slab.
\item The planes $z=0$ and $z=c$ lie in vacuum, where the charge density vanishes.
\item Wave functions of neighbouring slabs do not overlap, and the exchange-correlation functional is local or semilocal. At a given density the kinetic and exchange-correlation energies per cell are then the same for the isolated and the repeated slab.
\item Components of the potential that vary along the surface are dropped at the neighbouring slabs. In vacuum, a component with lateral wavevector $\mathbf g\neq 0$ obeys $\phi_{\mathbf g}''=g^2\phi_{\mathbf g}$, so it decays as $e^{-gs}$ with distance $s$ from the slab.
\end{enumerate}

Let $\rho(z)$ be the total charge density, nuclei and electrons, averaged over the cell area. The slab dipole is
\begin{equation}
p=A\int_0^c z\,\rho(z)\,dz ,\qquad \int_0^c\rho(z)\,dz=0 .
\label{eq:dip}
\end{equation}
Neutrality makes $p$ independent of the origin of $z$. A positive $p$ points towards the top face.

\section*{Step 1: the isolated slab}

The averaged potential obeys Poisson's equation, $\phi''=-\rho/\varepsilon_0$. For the isolated slab the field vanishes below the slab, so one integration gives
\begin{equation}
\phi_{\rm iso}'(z)=-\frac{1}{\varepsilon_0}\int_0^z\rho(z')\,dz' .
\label{eq:slope}
\end{equation}
By neutrality the slope also vanishes above the slab. The potential is therefore flat on both sides. Integrating once more and exchanging the order of integration gives the difference between the two plateaus:
\begin{equation}
\phi_{\rm iso}(c)-\phi_{\rm iso}(0)
=-\frac{1}{\varepsilon_0}\int_0^c (c-z')\,\rho(z')\,dz'
=\frac{p}{\varepsilon_0A} .
\label{eq:step}
\end{equation}
The term with $c$ vanishes by neutrality, and the remaining term is the dipole of \eqref{eq:dip}. The plateau is higher on the side to which the dipole points.

\section*{Step 2: the spurious field}

A calculation that expands the potential in plane waves of the cell forces it to be periodic, $\phi_{\rm per}(c)=\phi_{\rm per}(0)$. For the same density, both potentials obey the same Poisson equation inside the cell. Their difference has zero second derivative and is a straight line:
\begin{equation}
\phi_{\rm per}(z)=\phi_{\rm iso}(z)+a+bz .
\end{equation}
Periodicity and \eqref{eq:step} fix the slope:
\begin{equation}
0=\frac{p}{\varepsilon_0A}+bc
\quad\Longrightarrow\quad
b=-\frac{p}{\varepsilon_0Ac} .
\label{eq:b}
\end{equation}
The constant $a$ sets the zero of potential and has no effect on a neutral cell. The spurious electric field is minus the slope,
\begin{equation}
E_{\rm sp}=-b=+\frac{p}{\varepsilon_0Ac} .
\label{eq:field}
\end{equation}
It points along the dipole, while the potential gradient has the opposite sign. The field acts inside the slab as well as in the vacuum, because the straight line extends over the whole cell.

\section*{Step 3: the compensating sawtooth}

Adding the opposite ramp restores the isolated potential up to a constant:
\begin{equation}
\phi_{\rm cor}(z)=\frac{p}{\varepsilon_0A}\,\frac{z-z_0}{c},
\qquad 0<z<c .
\label{eq:saw}
\end{equation}
Here $z_0$ is an arbitrary reference height. Repeated with period $c$, this function is a sawtooth. It rises by $p/(\varepsilon_0A)$ across the cell and drops by the same amount at the cell boundary. By premise 2 the drop lies in vacuum, where there is no charge for it to act on.

The corrected potential is flat on both sides of the slab, so each face has a well-defined vacuum level. An electron at rest on a plateau has energy $-e\phi$. The metal slab has one Fermi energy $E_{\rm F}$, and the two work functions are
\begin{equation}
\Phi_{\rm top}=-e\phi(c)-E_{\rm F},\qquad
\Phi_{\rm bot}=-e\phi(0)-E_{\rm F},
\end{equation}
where $\phi(0)$ and $\phi(c)$ are the plateau values inside the cell. Subtraction and \eqref{eq:step} give
\begin{equation}
\Phi_{\rm top}-\Phi_{\rm bot}=-\frac{e\,p}{\varepsilon_0A} .
\label{eq:wf}
\end{equation}
The size of the sawtooth step is thus the size of the work-function difference divided by $e$. A dipole pointing out of the top face lowers the work function of that face relative to the bottom face.

\section*{Step 4: the energy term}

The electrostatic energy per cell is the integral of $\varepsilon_0|\mathbf E|^2/2$. Integration by parts turns it into half the integral of charge density times potential. The boundary terms vanish for the isolated slab, whose outer field is zero, and cancel between opposite faces of the periodic cell. Self-energies of the nuclei are the same in both cases and drop out of the difference. By premise 4 the two potentials differ by $a+bz$ alone, so at fixed density
\begin{equation}
E_{\rm per}-E_{\rm iso}
=\frac{A}{2}\int_0^c\rho(z)\,(a+bz)\,dz
=\frac{bp}{2}
=-\frac{p^2}{2\varepsilon_0Ac} .
\end{equation}
By premise 3 the other energy terms agree, so this is also the difference of the total energies. The energy of the isolated slab follows by adding a positive term:
\begin{equation}
E_{\rm iso}=E_{\rm per}+\frac{p^2}{2\varepsilon_0Ac} .
\label{eq:en}
\end{equation}
At fixed density and area, the error of the uncorrected energy falls as $1/c$.

\section*{Step 5: consistency of potential, energy and forces}

In a self-consistent calculation the density responds to the field, so the corrected energy \eqref{eq:en} must be minimised as a whole. Let the charge density change by a neutral amount $\delta\rho$. The dipole changes by $\delta p=A\int_0^c z\,\delta\rho\,dz$, and the added term changes by
\begin{equation}
\delta\!\left(\frac{p^2}{2\varepsilon_0Ac}\right)
=\frac{p\,\delta p}{\varepsilon_0Ac}
=A\int_0^c\phi_{\rm cor}(z)\,\delta\rho(z)\,dz .
\end{equation}
The sawtooth \eqref{eq:saw} is therefore the potential that belongs to the energy term. Electrons have charge $-e$, so $-e\phi_{\rm cor}$ is added to their effective potential energy.

The factor one half needs care in bookkeeping. The integral of the full charge density times $\phi_{\rm cor}$ equals $p^2/(\varepsilon_0Ac)$, twice the energy term, because the slab itself generates the potential.

Moving a nucleus of charge $Z_Ie$ by $\delta z$ at fixed electron density changes $p$ by $Z_Ie\,\delta z$. The correction to the force on it is
\begin{equation}
F_I=-\frac{Z_Ie\,p}{\varepsilon_0Ac} .
\end{equation}

One self-consistency cycle then has four steps:
\begin{enumerate}
\item Compute $p$ from the current total charge density with \eqref{eq:dip}.
\item Add $-e\phi_{\rm cor}$ to the potential energy of the electrons.
\item Solve for the new density and repeat until $p$ and the density are stationary.
\item Add $p^2/(2\varepsilon_0Ac)$ to the periodic energy and $F_I$ to the forces.
\end{enumerate}

\section*{Numerical illustration: water bilayer on a Pt(111) contact layer}

Consider a model platinum slab with (111) faces, a water bilayer on the top face and a clean bottom face. The cell has an assumed area $A=$ 0.20 nm$^2$ and an assumed height $c=$ 3.0 nm. The converged slab dipole, including the response of the metal, is assumed to be $p=$ 0.4 debye, pointing out of the water-covered face. The bottom face is given the compiled Pt(111) work function of 5.91 eV (Tran 2019).

The sawtooth step is
\begin{equation}
\frac{p}{\varepsilon_0A}=\text{0.753}\ \text{V} .
\end{equation}
From \eqref{eq:wf}, the work function of the water-covered face in this model is
\begin{equation}
\Phi_{\rm top}=\Phi_{\rm bot}-\frac{e\,p}{\varepsilon_0A}
=\text{5.16}\ \text{eV} .
\end{equation}

If the same density is placed in the periodic potential without correction, \eqref{eq:field} gives a field of 0.251 V/nm. The electron potential energy in the vacuum then rises by 0.251 eV for each nanometre in $z$, and a work function read from it depends on the reading height.

The energy term is
\begin{equation}
\frac{p^2}{2\varepsilon_0Ac}=\text{1.05}\ \text{meV per cell} .
\end{equation}
Its ratio to the work-function difference is $p/(2ec)$, here 0.00139. In this model a small energy correction therefore accompanies a much larger shift between the two vacuum levels.